# Finding the Rashba-to-Dresselhaus ratio from steady spin-galvanic currents

**Question**

I have a (001) GaAs quantum well whose electrons carry a steady spin polarization along $[100]$. Without any applied voltage I measure a current of 80 nA/cm along the spin and 170 nA/cm perpendicular to it, along $[010]$. Both have the same sign, and each is uncertain by 5 nA/cm.

I want the ratio of the Rashba constant $\alpha$ to the Dresselhaus constant $\beta$. I know that both couplings are linear in wavevector, but I cannot see how they turn a spin density into a current. The spin-dependent velocity looks like the obvious source, yet a spin-polarized equilibrium in a static magnetic field has that velocity term and carries no net current. What cancels it, what survives, and may I simply divide the two currents? Does it matter that I align the magnetic field rather than the spin?

**Answer**

You may divide them if the spin itself lies along $[100]$ and the current comes from a suitable kind of spin-flip scattering. A model that can be solved in full shows where these conditions enter.

**Hamiltonian and current**

Take $x\parallel[100]$, $y\parallel[010]$ and $\hbar=e=m_e=1$. With effective mass $m$,

$$H_{\mathbf k}=\frac{k^2}{2m}+\alpha(\sigma_xk_y-\sigma_yk_x)+\beta(\sigma_xk_x-\sigma_yk_y).$$

Collecting the factors of $\sigma_x$ and $\sigma_y$ gives

$$H_{\mathbf k}=\frac{k^2}{2m}+\sigma_lA_{li}k_i,\qquad A=\begin{pmatrix}\beta&\alpha\\-\alpha&-\beta\end{pmatrix}.$$

Rows refer to spin, columns to wavevector, and repeated indices are summed. These axes fix the signs: turning them by $90^\circ$ reverses the sign of $\beta$ but not of $\alpha$.

Let $\rho_{\mathbf k}$ be the $2\times2$ density matrix and $\int_k=\int d^2k/(2\pi)^2$. Define

$$\mathbf K=\int_k\mathbf k\,\mathrm{Tr}\rho_{\mathbf k},\qquad \mathbf S=\frac12\int_k\mathrm{Tr}(\boldsymbol\sigma\rho_{\mathbf k}).$$

The velocity is $v_i=\partial H/\partial k_i=k_i/m+A_{li}\sigma_l$. The electron number flux is therefore

$$\mathbf J=\frac{\mathbf K}{m}+2A^T\mathbf S. \tag{1}$$

The second term is the one you noticed. The crystal momentum $\mathbf K$ can cancel it, so we need the balance of $\mathbf K$. Spin precession is a commutator in spin space and leaves $\mathrm{Tr}\rho_{\mathbf k}$ unchanged. A uniform Zeeman torque does the same. Neither changes $\mathbf K$; collisions do.

**Momentum transfer in collisions**

Assume elastic point scatterers. Some are scalar; others are unpolarized paramagnetic centres, acting through $\sigma_x,\sigma_y,\sigma_z$ with equal weight and no interference. I leave the small Zeeman energy out of the collision energies, and assume that the source of spin supplies no crystal momentum.

For a vertex $V$ ($1$ or a Pauli matrix) of strength $w$, second-order perturbation theory gives

$$\dot{\mathbf K}=2w\,\mathrm{Re}\int_0^\infty\!dt\int_{k,k'}\mathbf k\,\mathrm{Tr}\left[V\rho_{\mathbf k'}U_{k'}VU_k^\dagger-VU_{k'}VU_k^\dagger\rho_{\mathbf k}\right],$$

where $U_k=e^{-iH_{\mathbf k}t}$. The first term is scattering into $\mathbf k$, the second scattering out. Insert $U_k=\int dE\,e^{-iEt}\delta(E-H_{\mathbf k})$. The time integral then gives energy conservation. I drop its principal-value part, which shifts levels and, for precessing spins, also transfers a little momentum. That transfer is smaller than the precession terms kept below by a factor of order $1/(k_Fl)$, where $k_F$ is the Fermi wavevector and $l$ the mean free path. A magnetic field that turns the spin at a rate $\mathbf T$ adds no transfer of this order. For scalar scatterers the scattering-in and scattering-out terms each give about $2mA^T\mathbf T/(\pi k_Fl)$ with opposite signs and cancel, and the paramagnetic terms cancel in the same way. The result is

$$\dot{\mathbf K}=2\pi w\int dE\,\mathrm{Re\,Tr}\left[VR\,V\mathbf Q-VDV\mathbf L\right], \tag{2}$$

with

$$D=\int_k\delta(E-H_{\mathbf k}),\quad \mathbf Q=\int_k\mathbf k\,\delta(E-H_{\mathbf k}),$$

$$R=\int_k\rho_{\mathbf k}\delta(E-H_{\mathbf k}),\quad \mathbf L=\int_k\mathbf k\,\delta(E-H_{\mathbf k})\rho_{\mathbf k}.$$

We need $D$ and $\mathbf Q$. For a direction $\hat{\mathbf k}$, write $A\hat{\mathbf k}=c\,\hat{\mathbf n}$ with $c\ge0$. The bands $a=\pm1$ have energies $k^2/2m+ack$ and projectors $P_a=(1+a\hat{\mathbf n}\cdot\boldsymbol\sigma)/2$. For $E>0$, above the band crossing at $k=0$, each has one root:

$$k_a=r-amc,\qquad r=\sqrt{m^2c^2+2mE}.$$

Since $dE/dk=k_a/m+ac=r/m$, the radial integral of the delta function, including the factor $k$ in $k\,dk$, is $mk_a/r$. The band sums are

$$\sum_ak_aP_a=r-mc\,\hat{\mathbf n}\cdot\boldsymbol\sigma,$$

$$\sum_ak_a^2P_a=r^2+m^2c^2-2mcr\,\hat{\mathbf n}\cdot\boldsymbol\sigma.$$

Under $\hat{\mathbf k}\to-\hat{\mathbf k}$, the vector $c\hat{\mathbf n}$ changes sign while $r$ does not. The spin term in $D$ therefore averages to zero:

$$D=\int_0^{2\pi}\frac{d\theta}{4\pi^2}\,m=\frac{m}{2\pi}\equiv N_0.$$

In $\mathbf Q$ the extra factor $\hat{\mathbf k}$ removes the scalar term instead. With $\int d\theta\,\hat k_i\hat k_j=\pi\delta_{ij}$,

$$Q_i=-\frac{2m^2}{4\pi^2}\int d\theta\,\hat k_iA_{lj}\hat k_j\sigma_l=-N_0mA_{li}\sigma_l. \tag{3}$$

Both results are independent of energy. We can therefore integrate $R$ and $\mathbf L$ over energy in (2), which leaves $\int_k\rho_{\mathbf k}$ and $\int_k\mathbf k\rho_{\mathbf k}$. This applies to the deviation from equilibrium, provided it lies at $E>0$; the equilibrium part has no net collision rate.

For scalar scatterers, $V=1$ and $1/\tau_0=2\pi w_0N_0$. Equation (2) becomes

$$\dot{\mathbf K}_0=-\frac1{\tau_0}\left(\mathbf K+2mA^T\mathbf S\right)=-\frac{m\mathbf J}{\tau_0}. \tag{4}$$

Scalar scattering thus relaxes the full velocity, including its spin part. In a steady state with no other collisions, $\dot{\mathbf K}=0$ forces $\mathbf J=0$. The crystal momentum $\mathbf K/m$ settles at $-2A^T\mathbf S$.

Your equilibrium in a static field shows the same cancellation, whatever the scatterers. There $\rho_{\mathbf k}=f(H_{\mathbf k})$, with the Zeeman term included in $H_{\mathbf k}$. If $F'=f$, the flux is $\int_k\mathrm{Tr}[(\partial H_{\mathbf k}/\partial k_i)f(H_{\mathbf k})]=\int_k\partial\,\mathrm{Tr}F(H_{\mathbf k})/\partial k_i=0$, since $F$ can be chosen to vanish at large $k$. Equation (1) then again gives $\mathbf K/m=-2A^T\mathbf S$. In the collision rates, and so in the results below, $\mathbf S$ means the spin in excess of this equilibrium value.

**What survives**

Let the total collision rate with the paramagnetic centres be $1/\tau_m$. Averaged over the three Pauli vertices, a spin component is kept once and reversed twice, so the scattering-in term carries a factor $(1-2)/3=-1/3$. Hence

$$\dot{\mathbf K}_m=-\frac1{\tau_m}\left(\mathbf K-\frac{2m}{3}A^T\mathbf S\right).$$

The same factor gives the spin-flip relaxation rate. Scattering in contributes $-1/3$ and scattering out $-1$, so

$$\frac1{\tau_s}=\frac4{3\tau_m}.$$

Set $1/\tau=1/\tau_0+1/\tau_m$ and add the two momentum rates. Adding and subtracting $2mA^T\mathbf S/\tau_m$ gives

$$\dot{\mathbf K}=-\frac1\tau(\mathbf K+2mA^T\mathbf S)+\frac{8m}{3\tau_m}A^T\mathbf S
=-\frac{m\mathbf J}{\tau}+\frac{2m}{\tau_s}A^T\mathbf S. \tag{5}$$

In the steady state $\dot{\mathbf K}=0$, and

$$\mathbf J=2\frac{\tau}{\tau_s}A^T\mathbf S. \tag{6}$$

A spin flip transfers an electron between oppositely shifted parabolas and so supplies crystal momentum on average. Momentum relaxation turns this supply into a steady flux. Precession may relax the spin as well, but it adds no separate term to (6).

For $\mathbf S=(S,0)$,

$$J_\parallel=2\frac{\tau}{\tau_s}\beta S,\qquad J_\perp=2\frac{\tau}{\tau_s}\alpha S,$$

and therefore

$$\boxed{\frac{\alpha}{\beta}=\frac{J_\perp}{J_\parallel}}\,. \tag{7}$$

The electron charge reverses both currents and cancels, as do $S$, $\tau$ and $\tau_s$. The relative sign of the currents must be kept.

I tested (6) by numerical integration of (2) with $m=1$, mean energy 1 and a Gaussian energy width of 0.12. The scalar and magnetic collision rates were 1 and 0.6. The pairs $(\alpha,\beta)$ were $(10^{-3},4.5\times10^{-4})$ and $(-5\times10^{-4},9\times10^{-4})$ with spin along $x$, and the first pair again with the spin turned by $25^\circ$. The largest relative error was $1.8\times10^{-9}$. With the magnetic scattering removed, the first pair gave a flux of only $9.1\times10^{-10}$ of $|2A^T\mathbf S|$.

**Why $[100]$ is useful**

Let the spin make an angle $\phi$ with $[100]$, so $\mathbf S=S(\cos\phi,\sin\phi)$. Then

$$A^T\mathbf S=S\begin{pmatrix}\beta\cos\phi-\alpha\sin\phi\\ \alpha\cos\phi-\beta\sin\phi\end{pmatrix}.$$

Project this on $(\cos\phi,\sin\phi)$ and on $(-\sin\phi,\cos\phi)$:

$$J_\parallel\propto\beta(\cos^2\phi-\sin^2\phi)=\beta\cos2\phi,$$

$$J_\perp\propto\alpha(\cos^2\phi+\sin^2\phi)-2\beta\sin\phi\cos\phi=\alpha-\beta\sin2\phi.$$

At $\phi=0$ the two constants separate. At $\phi=45^\circ$, along $[110]$, the parallel current vanishes and the perpendicular one measures $\alpha-\beta$. At $\phi=-45^\circ$ it measures $\alpha+\beta$. Those two perpendicular currents also determine the ratio, but only if the spin densities are equal or separately known.

**Aligning the field is not aligning the spin**

Suppose you create spin along $z$ and use a weak field to turn it towards $x$. The torque $\mathbf T$ then points along $x$, but anisotropic relaxation can tilt the resulting spin.

To find the tilt, consider electrons of wavevector magnitude $k$ with mean spin $\bar{\mathbf s}$. Their precession equation is $\dot{\mathbf s}=2\mathbf b\times\mathbf s$, with $\mathbf b=A\mathbf k$. If the precession angle between collisions is small, the angular part of the spin is $\delta\mathbf s=2\tau\mathbf b\times\bar{\mathbf s}$. Averaging over directions gives

$$\dot{\bar{\mathbf s}}=2\langle\mathbf b\times\delta\mathbf s\rangle=-4\tau\left[\langle b^2\rangle-\langle\mathbf b\mathbf b^T\rangle\right]\bar{\mathbf s}.$$

Because $\langle k_ik_j\rangle=k^2\delta_{ij}/2$, the in-plane loss matrix is

$$\Gamma=2\tau k^2\left[\mathrm{tr}(AA^T)-AA^T\right]
=2\tau k^2\begin{pmatrix}\alpha^2+\beta^2&2\alpha\beta\\2\alpha\beta&\alpha^2+\beta^2\end{pmatrix}. \tag{8}$$

Its principal axes are $[110]$ and $[1\bar10]$. The steady spin obeys $(\Gamma+1/\tau_s)\mathbf S=\mathbf T$. For $\mathbf T\parallel x$, the second row gives

$$\tan\phi=-\frac{\Gamma_{xy}}{\Gamma_{xx}+1/\tau_s}.$$

Suppose precession dominates the loss along both principal axes, while $\Gamma_{xx}\tau_s$ stays much smaller than $k_Fl$ so that the dropped principal-value term remains negligible. Then $\mathbf S\propto(\alpha^2+\beta^2,-2\alpha\beta)$. Putting this into (6), and still measuring along the fixed crystal axes, gives

$$\frac{J_y}{J_x}=\frac{\alpha(\alpha^2+\beta^2)+2\alpha\beta^2}{\beta(\alpha^2+\beta^2)+2\alpha^2\beta}
=\frac\alpha\beta\,\frac{\alpha^2+3\beta^2}{3\alpha^2+\beta^2}. \tag{9}$$

The cure is to turn the field until the spin, not the torque, points along $[100]$.

**Steady and pulsed currents differ**

After a pulse the spin decays freely, and $\mathbf K$ changes with it. From (1), $\dot{\mathbf K}=m\dot{\mathbf J}-2mA^T\dot{\mathbf S}$. If the decay is slow compared with $\tau$, we may neglect $\dot{\mathbf J}$ beside $\mathbf J/\tau$ in (5). Then

$$\mathbf J=2\tau A^T\left(\dot{\mathbf S}+\frac{\mathbf S}{\tau_s}\right)=-2\tau A^T\Gamma\mathbf S,$$

because $\dot{\mathbf S}=-(\Gamma+1/\tau_s)\mathbf S$. At the moment when $\mathbf S\parallel x$, equation (8) gives

$$A^T\Gamma\mathbf S\propto\begin{pmatrix}\beta(\alpha^2+\beta^2)-2\alpha^2\beta\\\alpha(\alpha^2+\beta^2)-2\alpha\beta^2\end{pmatrix}
=(\alpha^2-\beta^2)\begin{pmatrix}-\beta\\\alpha\end{pmatrix}.$$

For $|\alpha|\ne|\beta|$, the ratio is now $J_\perp/J_\parallel=-\alpha/\beta$. Its magnitude is the same as in the steady state, but its sign is reversed.

This holds only once the initial transient has died out. If the pulse supplies no crystal momentum, the flux starts at $2A^T\mathbf S$, with the ratio $+\alpha/\beta$, and this part decays as $e^{-t/\tau}$. With the numbers below, $J_\perp$ changes sign after about 9 collision times and the ratio reaches $-\alpha/\beta$ after about 15, when the current is about $10^{-4}$ of its initial value. Later the ratio drifts slowly as anisotropic relaxation turns the spin away from $x$. A slow detector that collects the total charge does not see the reversal. Since $\mathbf K$ starts and ends at zero, integrating (5) over time gives $\int\mathbf J\,dt=2(\tau/\tau_s)A^T\int\mathbf S\,dt$, which has the same form as the steady law (6).

**Your numbers**

With the spin along $[100]$ and a steady current,

$$\frac\alpha\beta=\frac{170}{80}=2.125.$$

For independent current errors, the relative errors add in quadrature:

$$\delta\left(\frac\alpha\beta\right)=2.125\sqrt{\left(\frac5{80}\right)^2+\left(\frac5{170}\right)^2}=0.147.$$

The result is $\alpha/\beta=2.13\pm0.15$, before any model error.

The separate constants need more information. I choose a model well with mass $0.067\,m_e$, density $n=3.0\times10^{11}$ cm$^{-2}$, mobility 2000 cm$^2$/Vs and temperature 10 K. Let the polarization be $P=2S/n=0.010$ and $\tau_s=20$ ps. The mobility gives $\tau=0.0762$ ps, so $\tau/\tau_s=0.00381$. Restoring units in (6), and quoting currents as $+e$ times the number flux, gives $j_\perp=enP(\tau/\tau_s)\alpha/\hbar$. Thus

$$\alpha=\frac{(6.582\times10^{-16}\,\mathrm{eV\,s})(1.70\times10^{-7}\,\mathrm{A/cm})}{(1.602\times10^{-19}\,\mathrm C)(3.0\times10^{11}\,\mathrm{cm^{-2}})(0.010)(0.00381)}.$$

This is $0.0061$ eV Å. Replacing 170 by 80 nA/cm gives $\beta=0.0029$ eV Å. Unlike the ratio, these values inherit the errors in $P$, $n$ and $\tau/\tau_s$.

For these values $\Gamma_{xx}=0.00302$ ps$^{-1}$ and $\Gamma_{xy}=0.00233$ ps$^{-1}$, while $1/\tau_s=0.05$ ps$^{-1}$. A torque along $[100]$ would put the spin at $-2.5^\circ$, and the currents along the crystal axes would give an apparent ratio of 1.98. Even this small tilt costs about as much as the measurement uncertainty. A torque at $+2.5^\circ$ would restore the spin to $[100]$. For the same $\alpha/\beta$, the precession-dominated limit (9) would give 1.10. That limit needs $\Gamma_{xx}\tau_s$ much larger than about 4.4, so that precession also dominates along the slow axis, and much smaller than $k_Fl$. It therefore applies only to a far cleaner well than this one.

**How close is this to a real GaAs well?**

The mass and density are typical, in rough terms, but the mobility is far below that of a clean GaAs well at low temperature. It gives $k_Fl=2E_F\tau/\hbar\approx2.5$, with $l$ the mean free path, whereas second-order scattering theory needs $k_Fl\gg1$. Quantum-interference corrections to transport can then reach tens of per cent, so the separate values of $\alpha$ and $\beta$ illustrate the method and are not accurate estimates for such a well. The 20 ps spin-flip time is a chosen value that presupposes paramagnetic centres. Without them, precession usually dominates spin relaxation, and (7) should not be assumed. The Fermi energy is 0.0107 eV, and the thermal energy is 8% of it, so thermal spread alone keeps the nonequilibrium electrons well above the band crossing. The collision broadening $\hbar/\tau$, however, is about 0.8 of the Fermi energy, so at this mobility the condition $E>0$ is met only roughly. In a 0.10 T field the Zeeman energy of a $g=2$ centre is about 1% of the thermal energy, so the field alone barely polarizes the centres. Spin flips, however, also pass electron spin to them. If spin-1/2 centres had no other way to relax, an electron polarization of 1% would bring them to about 12%, and the net spin transfer that drives the current would stop. Making the in-plane spin by turning $z$ spin in this field is more demanding. With an electron $g$ factor of magnitude 0.44, the polarization along $z$ must be about 14%, enough to polarize such centres almost fully. The model therefore requires centres that lose their spin to the surroundings much faster than the electrons supply it.

Two omitted spin-orbit effects also matter. The cubic Dresselhaus term contains $k_xk_y^2=k^3(\cos\theta-\cos3\theta)/4$. Its first harmonic changes the spin splitting as a shift of $\beta$ by $\gamma k^2/4$ would, about 16% of the fitted $\beta$ for a rough $\gamma=10$ eV Å$^3$. The current responds twice as strongly. It depends on the spin-dependent velocity averaged over directions, and $\langle\partial(k_xk_y^2)/\partial k_x\rangle=\langle k_y^2\rangle=k^2/2$; the momentum transfer $\mathbf Q$ changes by the same factor. The measured $\beta$ is thus an effective value at this density, shifted by $\gamma k^2/2$, or about 33%.

The scatterers' own spin-orbit coupling can also weight $\alpha$ and $\beta$ differently. With a rough strength $\lambda=5$ Å$^2$, comparing $\lambda k^2$ with the prefactor $2\tau/\tau_s$ suggests a correction of order 12% to a current. If the two currents shifted in opposite directions, the ratio would change by roughly twice that. This is a dimensional estimate, not a calculated correction: a further numerical factor of two, with opposite shifts of about 25%, would already change the ratio by $-40\%$ or $+67\%$. Finite-range scattering, skew scattering, energy relaxation and photocurrents from the optical excitation itself are also left out. They must be excluded or measured separately before 2.13 is taken as the ratio in your well.

The numerical output below lists the computed values.

## Table of computed values

```
Collision test: largest relative error of law = 1.8e-09
Collision test: true alpha/beta = 2.2222
Collision test: current ratio = 2.2222
Collision test: flux without flips / (2 A^T S) = 9.1e-10
Effective mass = 0.067 electron masses
Density = 3.0e+11 cm^-2
Mobility = 2000 cm2/Vs
Temperature = 10 K
Spin polarization = 1.0 percent
Collision time = 0.0762 ps
Spin-flip relaxation time = 20.0 ps
tau/tau_s = 0.00381
Fermi wavevector = 0.01373 1/angstrom
Fermi energy = 0.01072 eV
Parallel current = 80.0 nA/cm
Perpendicular current = 170.0 nA/cm
Uncertainty of each current = 5.0 nA/cm
Recovered alpha/beta = 2.125
Uncertainty of alpha/beta = 0.147
Recovered alpha = 0.00611 eV angstrom
Recovered beta = 0.00288 eV angstrom
Precession-loss formula relative error = 2.3e-04
Precession loss, xx = 0.00302 1/ps
Precession loss, xy = 0.00233 1/ps
Spin angle for torque along [100] = -2.52 deg
Apparent ratio for that tilted spin = 1.984
Torque angle that puts spin on [100] = 2.52 deg
Apparent ratio, precession-dominated loss = 1.098
Current ratio in free decay, S on [100] = -2.125
Largest spin splitting / Fermi energy = 0.0230
Largest spin splitting / thermal energy = 0.2864
Largest precession per collision = 0.0286 rad
Thermal energy / Fermi energy = 0.0804
Rough cubic coefficient = 10.0 eV angstrom^3
Cubic Dresselhaus shift / beta = 0.164
Magnetic field = 0.10 T
Centre Zeeman energy (g=2) / thermal energy = 0.0134
Rough scatterer spin-orbit = 5.0 angstrom^2
Scatterer spin-orbit / flip current, order = 0.12
```
